# Bloch–Grüneisen crossover in a Si MOSFET

**Model.** I take one occupied subband with degeneracy $g=4$ (spin and two valleys), an isotropic mass $m$ and sheet density $n=g k_F^2/4\pi$. Bulk longitudinal phonons, $\omega=vQ$ with $Q^2=q^2+q_z^2$, stay in equilibrium. Here $q$ lies in the plane. There is no piezoelectric coupling. The deformation coupling is

$$|M|^2=\frac{\Xi^2\hbar Q}{2\rho vV}\,\frac{F^2}{\epsilon^2},\qquad F^2=\left(1+q_z^2/b^2\right)^{-3},$$

where $F$ belongs to the subband density $\tfrac12 b^3z^2e^{-bz}$ and $\epsilon=1$ means unscreened.

Momentum balance for a slightly displaced Fermi distribution gives

$$\frac1\tau=\frac{\hbar^2}{2nAmk_BT}\sum_{\mathbf Q}q^2\,\frac{2\pi}{\hbar}|M|^2N\,g\sum_{\mathbf k}f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})\,\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\hbar\omega).$$

For $k_BT,\hbar\omega\ll E_F$, the $\mathbf k$ sum with its factor $g$ is $gAm^2\omega(N+1)/\big(2\pi^2\hbar^3k_Fq\sqrt{1-(q/2k_F)^2}\big)$, so

$$\frac1\tau=\frac{\Xi^2m}{4\pi^2\rho\hbar k_F^3k_BT}\int_0^{2k_F}\!\frac{q^2\,dq}{\sqrt{1-(q/2k_F)^2}}\int_{-\infty}^{\infty}\!dq_z\,Q^2N(N+1)\frac{F^2}{\epsilon^2}.\quad(1)$$

The mobility is $\mu=e\tau/m$.

**Inputs.** I set $n=$ 10¹³ cm⁻² and $T=$ 100 K. Compiled values for Si are $C_{11}=$ 165.64 GPa (Oses 2018) and $\Theta_D=$ 645 K (Råsander 2015). Assumed model parameters are $\rho=$ 2300 kg/m³, $m=$ 0.2 $m_e$, $\Xi=$ 10 eV and $b=$ 1.5 nm⁻¹. I use $v=\sqrt{C_{11}/\rho}=$ 8.49 km/s.

## Wrong attempt

**This attempt is wrong.** "Since $T<\Theta_D$, I am in the low-temperature regime. I extend the $q$ integral to infinity and set the square root, $F$ and $\epsilon$ to 1." With $\int_0^\infty x^5e^x/(e^x-1)^2dx=5!\,\zeta(5)$ this yields

$$\frac1{\tau}=\frac{15\,\zeta(5)\,\Xi^2m(k_BT)^5}{\pi\rho\hbar^7v^6k_F^3},\quad(2)$$

hence $\mu=$ 16.6 cm²/(V s).

## Symptom

With $x=\hbar\omega/k_BT$, $N(N+1)=1/[4\sinh^2(x/2)]\le1/x^2$. Equation (1) with $\epsilon=1$ therefore has a ceiling:

$$\frac1\tau\le\frac{3b\,m\,\Xi^2k_BT}{16\rho v^2\hbar^3}.\quad(3)$$

My rate is 566 times this ceiling.

## Faulty line

The fault is "since $T<\Theta_D$". $\Theta_D$ marks the top of the Debye phonon spectrum, but the integral in (1) stops at $q=2k_F$. The scale to compare with is

$$T_{BG}=\frac{2\hbar vk_F}{k_B}=\text{72.7 K},$$

and $T$ lies above it.

## Mended derivation

The subband thickness adds a second scale, $T_b=\hbar vb/k_B=$ 97.2 K.

- **$T\ll T_{BG},T_b$:** thermal phonons have $q\ll2k_F$ and $|q_z|\ll b$. Now (2) follows, and $1/\mu\propto T^5$ unscreened. Static screening, $\epsilon=1+q_s/q$ with constant $q_s$, adds a factor $q^2/q_s^2$ when $k_BT\ll\hbar vq_s$, so $1/\mu\propto T^7$.
- **$T\gg T_{BG},T_b$:** $N(N+1)\to(k_BT/\hbar\omega)^2$. The bound (3) becomes an equality, and $1/\mu\propto T$. A temperature-independent $\epsilon(q)$ changes the prefactor but keeps the linear law.

A piezoelectric coupling, $|M|^2\propto1/Q$, would lower the two low-temperature exponents to 3 and 5; this model has none.

## Size of the error

I integrate (1) numerically at 100 K with $\epsilon=1$ and get $\mu=$ 9960 cm²/(V s). The rate is 0.945 of the linear law (3). The Debye criterion made the model's phonon-limited mobility too small by a factor of 599.